# Synergy of an Atomic-Layer Etch: Definition, Kinetics and Limits

An atomic-layer etch of GaN alternates two half-steps. A chlorine exposure modifies the surface, and argon-ion bombardment then removes the modified material. Purges separate them. Three experiments use the same half-step durations and settings:

- the full cycle removes $E=0.70$ nm per cycle;
- the chlorine step alone removes $\alpha=0.05$ nm per cycle;
- the ion step alone removes $\beta=0.05$ nm per cycle.

The values are round model parameters. All thicknesses refer to the original solid, and $E$ is taken after the etch has settled into a repeating cycle. The synergy is defined as the fraction of the full-cycle removal that exceeds the sum of the two separate removals.

## Part (a): The synergy

**Question.** Write the synergy $S$ as a formula and evaluate it. What do $S=0$, $S=1$ and $S<0$ mean? How does $S$ differ from the excess measured relative to the separate removals?

**Answer.** If each half-step removed the same amount whether or not the other was present, a cycle would remove $\alpha+\beta=0.10$ nm. The excess over this additive baseline is $E-\alpha-\beta=0.60$ nm. The definition divides it by the full removal:

$$
S=\frac{E-\alpha-\beta}{E}=1-\frac{\alpha+\beta}{E}.
\tag{1}
$$

Therefore

$$
S=\frac{0.70-0.05-0.05}{0.70}=\frac{6}{7}\approx 85.7\ \text{percent}.
$$

$S=0$ means that the removals add. $S=1$ requires $\alpha+\beta=0$. If neither control shows a thickness gain, this means that neither half-step etches alone. $S<0$ means that the combination removes less than the sum, so one step hinders the other.

Both controls must be subtracted. Subtracting one of them would give $0.65/0.70=92.9$ percent, which is a different quantity.

The excess relative to the baseline is

$$
R=\frac{E-\alpha-\beta}{\alpha+\beta}=\frac{0.60}{0.10}=6,
$$

or 600 percent. Since $E-\alpha-\beta=SE$ and $\alpha+\beta=(1-S)E$, the two measures are related by $R=S/(1-S)$. A quoted percentage therefore needs its denominator stated.

## Part (b): Significant digits

**Question.** Each removal per cycle comes from a total thickness change over 100 cycles. Each total has an independent standard uncertainty of 0.5 nm. Find the standard uncertainty of $S$. What happens if the thickness gauge has an unknown scale factor common to all three experiments?

**Answer.** Dividing by the number of cycles gives $u=0.5/100=0.005$ nm for each of $E$, $\alpha$ and $\beta$. From equation (1),

$$
\frac{\partial S}{\partial\alpha}=\frac{\partial S}{\partial\beta}=-\frac1E,
\qquad
\frac{\partial S}{\partial E}=\frac{\alpha+\beta}{E^2}.
$$

For small independent errors the variances add, each weighted by the square of its derivative:

$$
u_S^2=\frac{2u^2}{E^2}+\left[\frac{(\alpha+\beta)u}{E^2}\right]^2.
\tag{2}
$$

The square root of the first term is $\sqrt2(0.005)/0.70=0.0101$. That of the second is $0.10(0.005)/0.70^2=0.0010$. Together they give $u_S=0.0102$, or 1.02 percentage points. Sampling 400,000 sets of normally distributed errors with the same $u$ also gives 1.02 points, so the linear approximation is adequate here.

The result is $S=(85.7\pm1.0)$ percent. The controls dominate the uncertainty, although they are the smallest removals, because their derivatives are seven times larger: $E/(\alpha+\beta)=7$.

A common scale factor multiplies $E$, $\alpha$ and $\beta$ alike and cancels from equation (1). It still changes the reported etch per cycle.

## Part (c): The repeating surface state

**Question.** Let $\theta$ be the fraction of the surface that carries a modified layer. During the chlorine step, of duration $t_A$,

$$
\dot\theta=k_A(1-\theta),
$$

and during the ion step, of duration $t_B$,

$$
\dot\theta=-k_B\theta.
$$

Nothing changes during the purges. Find the coverages before and after the chlorine step in the repeating state, and the coverage $X$ exchanged per cycle. How quickly is this state reached?

**Answer.** Define the dimensionless doses $a=k_At_A$ and $b=k_Bt_B$. Let $\theta_-$ be the coverage before the chlorine step and $\theta_+$ the coverage after it. In the chlorine step the uncovered fraction obeys $d(1-\theta)/dt=-k_A(1-\theta)$, so it decays exponentially:

$$
\theta_+=1-(1-\theta_-)e^{-a}.
$$

In the ion step the coverage itself decays. Repetition requires that it return to its starting value:

$$
\theta_-=\theta_+e^{-b}.
$$

Substituting the second equation into the first gives

$$
\theta_+=1-e^{-a}+\theta_+e^{-a-b}.
$$

Collecting the terms in $\theta_+$,

$$
\theta_+=\frac{1-e^{-a}}{1-e^{-a-b}}.
$$

The exchanged coverage is $X=\theta_+-\theta_-=\theta_+(1-e^{-b})$, or

$$
X=\frac{(1-e^{-a})(1-e^{-b})}{1-e^{-a-b}}.
\tag{3}
$$

For the approach to this state, let $\theta_-$ deviate from its repeating value by $\delta$. The chlorine step turns the deviation into $\delta e^{-a}$, and the ion step multiplies it by $e^{-b}$. Each cycle therefore shrinks it by $e^{-a-b}$. For $k_A=0.7\ \mathrm{s^{-1}}$, $k_B=0.9\ \mathrm{s^{-1}}$ and steps of 1 s, the factor is $e^{-1.6}=0.2019$. Direct integration of successive cycles gives the same value.

Two limits show what $X$ means. For large doses $X\to1$, and the whole surface is modified and cleared in each cycle. For small doses, $1-e^{-x}\approx x$ gives $X\approx ab/(a+b)$, so the smaller dose limits the exchange when the two are very unequal.

## Part (d): Where the synergy comes from

**Question.** The modified layer has thickness $d$. Spontaneous etching proceeds at the constant rate $r_A$ throughout the chlorine step and leaves $\theta$ unaffected. Ions remove the modified layer at the rate $dk_B\theta$ and sputter uncovered GaN at the rate $r_B(1-\theta)$. Derive $E$ and $S$. When is the synergy negative? Is $SE$ the thickness removed as modified material?

**Answer.** In the chlorine control, spontaneous etching removes $\alpha=r_At_A$ per cycle. In the ion control the surface has never seen chlorine, so $\theta=0$ and $\beta=r_Bt_B$.

In the full cycle the chlorine step again removes $\alpha$. The ion step removes

$$
I=\int_0^{t_B}\left[dk_B\theta+r_B(1-\theta)\right]dt.
$$

The rate equation gives $k_B\theta=-\dot\theta$. Integrating it over the ion step,

$$
k_B\int_0^{t_B}\theta\,dt=\theta_+-\theta_-=X,
\qquad
\int_0^{t_B}\theta\,dt=\frac{X}{k_B}.
$$

Hence

$$
I=dX+r_Bt_B-\frac{r_BX}{k_B}
=\beta+\left(d-\frac{r_B}{k_B}\right)X.
$$

Adding $\alpha$ gives

$$
E=\alpha+\beta+\Delta X,
\qquad
\Delta=d-\frac{r_B}{k_B},
\tag{4}
$$

and equation (1) becomes

$$
S=\frac{\Delta X}{\alpha+\beta+\Delta X}.
\tag{5}
$$

The length $r_B/k_B$ has a direct meaning. A modified patch survives for a mean time $1/k_B$ under the ions. Bare GaN would lose $r_B/k_B$ in that time, and the patch prevents this loss. The modified layer thus contributes $dX$ but saves $r_BX/k_B$ of ordinary sputtering.

For $X>0$ and $E>0$, the sign of $S$ is the sign of $\Delta$. The synergy is negative when $d<r_B/k_B$: the layer then protects more material than it carries away.

The quantity $SE=\Delta X$ is a difference between experiments. It is smaller than the thickness $dX$ removed as modified material, because bare sputtering in the full cycle is $\beta-r_BX/k_B$ and not $\beta$.

## Part (e): Numbers for the given etch

**Question.** Take $t_A=5$ s, $t_B=10$ s, $k_A=1.0\ \mathrm{s^{-1}}$ and $k_B=0.5\ \mathrm{s^{-1}}$. Infer $r_A$, $r_B$ and $d$ from the three measured removals, and divide $E$ among its three contributions. What would $S$ be if $d$ were half of $r_B/k_B$ and the other parameters were unchanged?

**Answer.** The controls give

$$
r_A=\frac{0.05}{5}=0.010\ \mathrm{nm/s},
\qquad
r_B=\frac{0.05}{10}=0.005\ \mathrm{nm/s}.
$$

Both doses are $a=b=5$. With equal doses, the denominator of equation (3) factors as $1-e^{-2a}=(1-e^{-a})(1+e^{-a})$, so

$$
X=\frac{1-e^{-5}}{1+e^{-5}}=0.98661.
$$

Equation (4) then fixes the layer thickness:

$$
d=\frac{E-\alpha-\beta}{X}+\frac{r_B}{k_B}
=\frac{0.60}{0.98661}+\frac{0.005}{0.5}
=0.618\ \mathrm{nm}.
$$

The contributions are:

- modified material, $dX=0.610$ nm;
- bare sputtering, $0.050-0.010(0.98661)=0.040$ nm;
- spontaneous etching, 0.050 nm.

They add to 0.70 nm. Modified material makes up 87.1 percent of the removal, while $S$ is 85.7 percent. The difference of 1.4 points is the prevented sputtering divided by $E$.

Integrating the rate equations over repeated cycles with these parameters returns $E=0.70000$ nm and $S=85.714$ percent. This tests the algebra. It does not test the model against a real surface, since $d$ was inferred from $E$.

For $d=0.005$ nm, $\Delta=-0.005$ nm. Then $E=0.10-0.005(0.98661)=0.0951$ nm and $S=-5.2$ percent. This artificial case shows protection by the layer.

## Part (f): Changing the ion time

**Question.** Keep $t_A$, $d$ and all rates fixed, with $\Delta>0$, and vary $t_B$. Show whether $S$ has a maximum, and derive the condition for it. Does the largest synergy coincide with complete removal of the modified layer?

**Answer.** Write $q=e^{-a}$ and $v=e^{-b}$, so that $X=(1-q)(1-v)/(1-qv)$. The quotient rule gives

$$
\frac{dX}{dv}=(1-q)\frac{-(1-qv)+q(1-v)}{(1-qv)^2}
=-\frac{(1-q)^2}{(1-qv)^2}.
$$

Since $dv/db=-v$,

$$
\frac{dX}{db}=\frac{(1-q)^2v}{(1-qv)^2}>0.
$$

Differentiating once more,

$$
\frac{d^2X}{db^2}=-\frac{(1-q)^2v(1+qv)}{(1-qv)^3}<0.
$$

Thus $X$ rises with ion time, but ever more slowly.

By equation (5), $S$ is largest when $X/(\alpha+\beta)$ is largest. Here $\alpha$ is fixed and $d\beta/dt_B=r_B$. Setting the derivative of the ratio to zero gives

$$
F(t_B)\equiv(\alpha+r_Bt_B)\frac{dX}{dt_B}-r_BX=0.
\tag{6}
$$

The derivative of $F$ is $(\alpha+r_Bt_B)\,d^2X/dt_B^2$, because the two terms $r_B\,dX/dt_B$ cancel. It is negative, so $F$ has at most one zero. At $t_B=0$, $X=0$ and $F=\alpha k_B>0$. At long times $dX/dt_B$ vanishes exponentially, and $F$ tends to $-r_B(1-q)<0$. For $\alpha,r_B>0$ there is therefore one maximum.

If $\alpha=0$, $F$ starts at zero and then falls. The synergy decreases from the start, and its largest value is the limit $t_B\to0$, where hardly anything is removed.

For the present parameters equation (6) gives $t_B=4.17$ s. The results at several ion times are:

| $t_B$ (s) | $E$ (nm) | $S$ (percent) |
|---:|---:|---:|
| 4.17 | 0.600 | 88.2 |
| 10 | 0.700 | 85.7 |
| 20 | 0.754 | 80.1 |
| 40 | 0.854 | 70.7 |

At the maximum, 12.4 percent of the surface is still modified after the ion step, against 0.67 percent at 10 s. The largest synergy does not coincide with complete removal.

At long times $X$ saturates but $\beta$ continues to grow. Between 20 and 40 s, $E$ rises by $0.005\times20=0.10$ nm, which is continued sputtering. A single value of $S$ therefore does not establish self-limitation. That requires measuring $E$ against each half-step duration, with the other held fixed.

## Part (g): Comparison with real GaN etching

**Question.** Use rough GaN lattice constants $a_0=0.319$ nm and $c_0=0.519$ nm, with two Ga atoms per hexagonal cell, and an assumed flux of $3.0\times10^{15}$ singly charged ions per $\mathrm{cm^2}$ per second. Is one atomic layer removed per cycle? Find the yields per ion. Then estimate how $S$ responds to:

1. chlorine remaining in the ion step, with a modification rate 1 percent of $k_A$;
2. heating from 300 to 320 K, if $r_A$ has an activation energy of 0.20 eV;
3. raising the ion energy from 70 to 80 eV, if yields vary as $\sqrt{\varepsilon}-\sqrt{\varepsilon_0}$, with thresholds $\varepsilon_0$ of 40 eV for bare GaN and 15 eV for modified material;
4. removal of the modified coverage at the constant rate $k_B$ until none remains.

Hold all other parameters fixed in each case.

**Answer.** The Ga density is

$$
n=\frac{2}{(\sqrt3/2)a_0^2c_0}=43.7\ \mathrm{nm^{-3}}.
$$

One Ga–N bilayer along the $c$ axis is $c_0/2=0.26$ nm thick. A cycle removes $0.70/0.2595=2.7$ bilayers, or 30.6 Ga atoms per $\mathrm{nm^2}$. The process is cyclic, but it does not remove a single atomic layer per cycle.

The flux equals 30 ions per $\mathrm{nm^2}$ per second, or 0.48 mA/cm². The bare yield is $r_Bn/30=0.0073$ Ga per ion. A fully modified surface initially yields $dk_Bn/30=0.45$ Ga per ion. At this ion time, the large ratio of yields keeps bare sputtering small beside the removal of modified material. A high $S$ also requires little spontaneous etching.

**Residual chlorine.** The ion-step equation becomes $\dot\theta=-k_B\theta+0.01k_A(1-\theta)$. Modified material is now renewed while it is being removed. Integration gives $E=0.737$ nm and $S=86.4$ percent. The ion control contains no chlorine, so the extra removal counts as synergy. $S$ rises although the separation of the half-steps has become worse.

**Heating.** The spontaneous rate is multiplied by

$$
\exp\left[\frac{0.20\ \mathrm{eV}}{k_{\mathrm B}}
\left(\frac1{300\ \mathrm K}-\frac1{320\ \mathrm K}\right)\right]=1.62,
$$

where $k_{\mathrm B}$ is Boltzmann's constant. Then $\alpha=0.081$ nm and $E=0.731$ nm. The excess stays at 0.60 nm, so $S=0.60/0.731=82.1$ percent.

**Ion energy.** The bare rate is multiplied by $(\sqrt{80}-\sqrt{40})/(\sqrt{70}-\sqrt{40})=1.28$, and $k_B$ by $(\sqrt{80}-\sqrt{15})/(\sqrt{70}-\sqrt{15})=1.13$. The results are $\beta=0.064$ nm, $E=0.715$ nm and $S=84.0$ percent. Bare sputtering responds more strongly because its assumed threshold lies closer to the ion energy. The fall of $S$ does not depend on this ordering. At 10 s $X$ is nearly saturated, so a larger $k_B$ adds little while $\beta$ grows. With both thresholds at 15 eV, $S$ still falls to 85.0 percent. At an unsaturated ion time of 2 s, the stated thresholds instead raise $S$ slightly, from 86.45 to 86.67 percent.

**Constant-rate removal.** All the modified coverage is now cleared, so each chlorine step leaves $s=1-e^{-5}=0.993$. Coverage falls linearly to zero in a time $s/k_B$, and its time integral is the triangular area $s^2/(2k_B)$. The excess is therefore $ds-r_Bs^2/(2k_B)=0.609$ nm. This gives $E=0.709$ nm and $S=85.9$ percent. $S$ hardly changes here for two reasons. Both removal laws clear nearly all the modified coverage within the 10 s ion step. In addition, the prevented sputtering, which the constant-rate law roughly halves, is small because $r_B/k_B\ll d$. With $r_B$ ten times larger and the same clearing, the two laws would give 48.2 and 50.7 percent.

Chlorine modification followed by low-energy argon bombardment is an established route for GaN, with ion energies of roughly tens of eV. Removal of a few tenths of a nanometre per cycle is a rough typical scale, so 0.70 nm is on the high side. The rates, thresholds and activation energy are assumptions, not measured GaN constants. Real reactors can break the assumptions of complete purging and constant temperature. For the stated disturbances these move $S$ by $+0.7$ and $-3.6$ percentage points respectively. Ion damage below the modified layer, roughness and transport into narrow features are not included, and their effect on $S$ is not estimated here. The numerical output below lists the inputs and results.

## Values computed for the example and the checks

```
Given: E = 0.70 nm, alpha = 0.05 nm, beta = 0.05 nm
Additive baseline alpha+beta = 0.10 nm
Excess E-alpha-beta = 0.60 nm
Synergy S = 85.714 percent
If only one control is subtracted: 92.9 percent
Excess over baseline: 600 percent
Cycles = 100, thickness uncertainty = 0.5 nm
Uncertainty per cycle = 0.0050 nm
Uncertainty of S: formula 1.02 percentage points
Uncertainty of S: sampled 1.02 percentage points
Step times: chlorine 5 s, ions 10 s
Rates: kA = 1.0 1/s, kB = 0.5 1/s
Rates: rA = 0.010 nm/s, rB = 0.005 nm/s
Dimensionless doses: a = 5.0, b = 5.0
Exchanged coverage X = 0.98661
Protection length rB/kB = 0.0100 nm
Modified-layer thickness d = 0.6181 nm
Simulated E = 0.70000 nm, S = 85.714 percent
Removed as modified layer = 0.6099 nm
Removed by bare sputtering = 0.0401 nm
Removed spontaneously = 0.0500 nm
Modified-layer share of E = 87.12 percent
Coverage left after ion step = 0.67 percent
Unsaturated test: shrink factor per cycle = 0.2019
S for d = half of rB/kB: -5.19 percent
Ion time of largest S = 4.17 s
There: E = 0.600 nm, S = 88.20 percent
There: coverage left = 12.4 percent
Ion time 20 s: E = 0.754 nm, S = 80.1 percent
Ion time 40 s: E = 0.854 nm, S = 70.7 percent
GaN lattice (rough): a = 0.319 nm, c = 0.519 nm
Ga density = 43.7 per nm3, bilayer = 0.2595 nm
E = 2.70 bilayers = 30.6 Ga per nm2
d = 2.38 bilayers
Ion flux = 3.0e+15 per cm2 s = 0.48 mA/cm2
Bare sputter yield = 0.0073 Ga per ion
Modified-layer initial yield = 0.45 Ga per ion
Residual chlorine 1 percent: E = 0.737 nm, S = 86.4 percent
Heating 300 K by 20 K, activation 0.20 eV: factor 1.62
Heated: alpha = 0.081 nm, E = 0.731 nm, S = 82.1 percent
Ion energy 70 eV raised by 10 eV
Thresholds: bare 40 eV, modified 15 eV
Raised energy: beta = 0.064 nm, E = 0.715 nm, S = 84.0 percent
Constant-rate layer removal: E = 0.7090 nm, S = 85.90 percent
```
